# The Fröhlich vertex from the quantised longitudinal polarisation of a dielectric: a numerical check

```python
"""
Result under test: the Frohlich electron-phonon vertex
    |M_q|^2 = e^2 hbar w_LO / (2 eps0 V q^2) * (1/eps_inf - 1/eps_s)
M_q: coupling energy of one electron to the LO phonon of wavevector q,
V: normalisation volume, w_LO: longitudinal optical frequency,
eps_inf, eps_s: high-frequency and static relative permittivities.
Part 1 tests it on a microscopic shell-model lattice (units e = eps0 = 1,
nearest-neighbour distance 1). Part 2 tests the static-charge results and
works an example with rough NaCl-like parameters (eV, nm).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import erf, erfc


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


# ---------- Part 1: rocksalt lattice of Gaussian ions with one shell ----------
# Species: 0 = cation, 1 = anion core, 2 = massless anion shell.
charge = np.array([2.0, 1.0, -3.0])
site = [0, 1, 1]
core_mass = np.repeat([1.0, 1.5], 3)
cell_volume = 2.0
ion_width = 0.2
spring_near, spring_shell, spring_second = 0.2, 0.2, 0.15
index = np.arange(-9, 10)
triples = np.array(np.meshgrid(index, index, index)).reshape(3, -1).T
same_parity = np.all(triples % 2 == triples[:, :1] % 2, axis=1)
triples = triples[same_parity]
recip = np.pi * triples
site_phase = np.where(triples[:, 0] % 2 == 0, 1.0, -1.0)
second_neighbours = np.array([[i, j, k] for i in (-1, 0, 1) for j in (-1, 0, 1)
                              for k in (-1, 0, 1) if i*i + j*j + k*k == 2])


def dipole_sums(q):
    """Coulomb curvature sums for equal and different sites.
    At q = 0 the zero wavevector drops out: no macroscopic field."""
    k = recip + q
    k2 = np.sum(k**2, axis=1)
    weight = np.where(k2 > 1e-12,
                      np.exp(-k2*ion_width**2)/np.maximum(k2, 1e-12), 0.0)
    equal = (k * weight[:, None]).T @ k / cell_volume
    different = (k * (weight*site_phase)[:, None]).T @ k / cell_volume
    return equal, different


def force_constants(q):
    moving, fixed = dipole_sums(q), dipole_sums(np.zeros(3))
    c = np.zeros((3, 3, 3, 3))          # species, axis, species, axis
    unit = np.eye(3)
    for i in range(3):
        for j in range(3):
            kind = 0 if site[i] == site[j] else 1
            c[i, :, j, :] += charge[i]*charge[j]*moving[kind]
            c[i, :, i, :] -= charge[i]*charge[j]*fixed[kind]
    for i, j, on_site, between in (
            (0, 2, 6*spring_near, 2*spring_near*np.sum(np.cos(q))),
            (1, 2, spring_shell, spring_shell)):
        c[i, :, i, :] += on_site*unit
        c[j, :, j, :] += on_site*unit
        c[i, :, j, :] -= between*unit
        c[j, :, i, :] -= between*unit
    stiff = spring_second*np.sum(1 - np.cos(second_neighbours @ q))
    for i in (0, 1):
        c[i, :, i, :] += stiff*unit
    return c.reshape(9, 9)


def lattice_modes(q):
    """Squared frequencies, and 2 V q^2 |M|^2/(hbar w) for every mode."""
    c = force_constants(q)
    q2 = q @ q
    bare = np.concatenate([z*q for z in charge])
    bare = bare*np.exp(-q2*ion_width**2/2)/(cell_volume*q2)
    shell_answer = np.linalg.solve(c[6:, 6:], np.column_stack([c[6:, :6], bare[6:]]))
    effective = c[:6, :6] - c[:6, 6:] @ shell_answer[:, :6]
    coupling = bare[:6] - c[:6, 6:] @ shell_answer[:, 6]
    root_mass = np.sqrt(core_mass)
    dynamical = effective/np.outer(root_mass, root_mass)
    w2, vectors = np.linalg.eigh((dynamical + dynamical.T)/2)
    assert w2[0] > 0, "lattice must be stable"
    amplitude = vectors.T @ (coupling/root_mass)
    return w2, cell_volume*q2*amplitude**2/w2


no_field = force_constants(np.zeros(3))
axis_block = no_field[np.ix_([0, 3, 6], [0, 3, 6])]
lat_inf = 1 + charge[2]**2/(cell_volume*axis_block[2, 2])
lat_static = 1 + charge @ np.linalg.pinv(axis_block, rcond=1e-9) @ charge/cell_volume
lat_delta = 1/lat_inf - 1/lat_static

for direction in ([1, 0, 0], [1, 2, 3]):
    unit_q = np.array(direction)/np.linalg.norm(direction)
    w2, strength = lattice_modes(0.01*unit_q)
    lo = int(np.argmax(strength))
    assert abs(strength[lo]/lat_delta - 1) < 2e-3
    assert np.sum(np.delete(strength, lo)) < 2e-3*lat_delta
    assert lo == 5 and abs(w2[5]/w2[4]/(lat_static/lat_inf) - 1) < 2e-3
    w2_double, strength_double = lattice_modes(0.02*unit_q)
    ratio = (strength_double[5]*np.sqrt(w2_double[5])/0.02**2
             / (strength[5]*np.sqrt(w2[5])/0.01**2))
    slope = 0.5*np.log(ratio)/np.log(2)
    assert abs(slope + 1) < 2e-3
    name = "".join(map(str, direction))
    show(f"Lattice [{name}] strength from LO vertex", strength[5], "", 5)
    show(f"Lattice [{name}] power of q in |M|", slope, "", 5)
show("Lattice eps_inf (zero-field response)", lat_inf)
show("Lattice eps_s (zero-field response)", lat_static)
show("Lattice 1/eps_inf - 1/eps_s", lat_delta, "", 5)
show("Lattice (w_LO/w_TO)^2 at [123]", w2[5]/w2[4], "", 5)
show("Lattice eps_s/eps_inf", lat_static/lat_inf, "", 5)

# ---------- One displaced oscillator, energies in units of hbar w ----------
size, g = 80, 1.3
lower = np.diag(np.sqrt(np.arange(1, size)), 1)
number = np.diag(np.arange(size, dtype=float))
levels, states = np.linalg.eigh(number + g*(lower + lower.T))
assert abs(levels[0] + g**2) < 1e-9
assert abs(states[:, 0] @ number @ states[:, 0] - g**2) < 1e-9
boltzmann = np.exp(-1.2*np.arange(size))
boltzmann /= boltzmann.sum()
coupling_operator = g*(lower + lower.T)
spread2 = np.sum(boltzmann*np.diag(coupling_operator @ coupling_operator))
assert abs(spread2 - g**2*(2/np.expm1(1.2) + 1)) < 1e-9

# ---------- Part 2: rough NaCl-like dielectric, energies eV, lengths nm ----------
eps_inf, eps_s, e_to = 2.3, 5.9, 0.020
lattice_constant, sigma, volume = 0.564, 0.30, 1000.0
mass_cation, mass_anion = 22.99, 35.45
coul = const.e/(4*np.pi*const.epsilon_0)*1e9            # e^2/(4 pi eps0), eV nm
hbar2_m = const.hbar**2/const.m_e/const.e*1e18          # hbar^2/m_e, eV nm^2
delta = 1/eps_inf - 1/eps_s
e_lo = e_to*np.sqrt(eps_s/eps_inf)


def permittivity(energy):
    return eps_inf + (eps_s - eps_inf)*e_to**2/(e_to**2 - energy**2)


assert abs(brentq(permittivity, 1.01*e_to, 5*e_to)/e_lo - 1) < 1e-9


def vertex_squared(q):
    return 4*np.pi*coul*e_lo*delta/(2*volume*q**2)


# Same vertex from ionic charge, mass and cell density, in SI units.
mu = mass_cation*mass_anion/(mass_cation + mass_anion)*const.atomic_mass
density = 4/(lattice_constant*1e-9)**3
w_to, w_lo = e_to*const.e/const.hbar, e_lo*const.e/const.hbar
born = np.sqrt(const.epsilon_0*mu*(eps_s - eps_inf)*w_to**2/density)/const.e
q_typical = 1/sigma
w_amplitude = np.sqrt(const.hbar/(2*density*mu*volume*1e-27*w_lo))
m_ionic = (density*born*const.e/(const.epsilon_0*eps_inf*q_typical*1e9)
           * w_amplitude)                               # volts = eV per electron
assert abs(m_ionic**2/vertex_squared(q_typical) - 1) < 1e-8


def phonon_sum(function, upper=12/sigma):
    """Sum over q of |M_q|^2 times function(q), as an integral."""
    return quad(lambda q: volume*q**2/(2*np.pi**2)*vertex_squared(q)*function(q),
                1e-9, upper, limit=400)[0]


def vacuum_field(r):                                    # V/nm, by Gauss's law
    x = r/sigma
    return coul/r**2*(erf(x/np.sqrt(2)) - np.sqrt(2/np.pi)*x*np.exp(-x*x/2))


def field_energy(start, stop):
    return delta/(2*coul)*quad(lambda r: vacuum_field(r)**2*r**2, start, stop)[0]


e_relax = delta*coul/(2*np.sqrt(np.pi)*sigma)
from_vertex = phonon_sum(lambda q: np.exp(-(q*sigma)**2)/e_lo)
from_field = field_energy(1e-3*sigma, 10*sigma) + field_energy(10*sigma, np.inf)
assert abs(from_vertex/e_relax - 1) < 1e-6
assert abs(from_field/e_relax - 1) < 1e-5
huang_rhys = e_relax/e_lo

separation = 3.0
pair_phonon = -2*phonon_sum(lambda q: np.exp(-(q*sigma)**2)/e_lo
                            * np.sinc(q*separation/np.pi))
pair_fast = coul/(eps_inf*separation)
pair_total = pair_fast + pair_phonon
assert abs(pair_total/(coul/(eps_s*separation)) - 1) < 1e-5

show("Input eps_inf (rough)", eps_inf)
show("Input eps_s (rough)", eps_s)
show("Input TO phonon energy (rough)", 1e3*e_to, "meV")
show("Input lattice constant (rough)", lattice_constant, "nm")
show("Reduced ion mass", mu/const.atomic_mass, "u")
show("Input charge width sigma", sigma, "nm")
show("1/eps_inf - 1/eps_s", delta)
show("LO phonon energy", 1e3*e_lo, "meV")
show("Born charge", born, "e")
show("Normalisation volume", volume, "nm^3")
show("Wavevector 1/sigma", q_typical, "1/nm")
show("|M_q| at that wavevector", 1e3*np.sqrt(vertex_squared(q_typical)), "meV")
show("Pair distance", separation, "nm")
show("Pair energy, eps_inf only", 1e3*pair_fast, "meV")
show("Pair energy from phonons", 1e3*pair_phonon, "meV")
show("Pair energy, total", 1e3*pair_total, "meV")
show("Pair energy, eps_s formula", 1e3*coul/(eps_s*separation), "meV")
show("Relaxation energy, closed form", e_relax, "eV")
show("Relaxation energy, sum over vertex", from_vertex, "eV")
show("Relaxation energy, real-space field", from_field, "eV")
show("Mean phonon number S", huang_rhys)
for temperature in (300, 400):
    occupation = 1/np.expm1(e_lo*const.e/(const.k*temperature))
    width = e_lo*np.sqrt(huang_rhys*(2*occupation + 1))
    show(f"Phonon occupation at {temperature} K", occupation, "", 3)
    show(f"Zero-point and thermal spread (std) at {temperature} K", width, "eV", 3)

# ---------- Sizes of neglected effects ----------
neighbour = lattice_constant/2
finite_strength = np.sum(lattice_modes(np.array([neighbour/sigma, 0, 0]))[1])
show("Model lattice along cube axis: static strength at 1/sigma over q->0",
     finite_strength/lat_delta, "", 3)
zone_radius = (6*np.pi**2*4/lattice_constant**3)**(1/3)
zone_tail = 1 - phonon_sum(lambda q: np.exp(-(q*sigma)**2)/e_lo, zone_radius)/e_relax
assert abs(zone_tail - erfc(zone_radius*sigma)) < 1e-7
show("Zone-sphere radius", zone_radius, "1/nm")
show("Relaxation share beyond zone sphere", erfc(zone_radius*sigma), "", 2)
edge_fall = 0.30
dispersed = phonon_sum(lambda q: np.exp(-(q*sigma)**2)
                       / (e_lo*(1 - edge_fall*(q/zone_radius)**2)), zone_radius)
show("Assumed LO fall at zone sphere", 100*edge_fall, "%")
show("Change of S from that fall", 100*(dispersed/e_relax - 1), "%", 2)

radii = np.linspace(0.05, 10, 4000)*sigma
peak_field = np.max(vacuum_field(radii))/eps_s
shift = born*const.e*peak_field*1e9/(mu*w_to**2)*1e9
show("Peak relaxed field of the charge", 10*peak_field, "MV/cm", 3)
show("Peak relative ion displacement", shift, "nm", 2)
show("Same over ion spacing", 100*shift/neighbour, "%", 2)

# Harmonic trap whose ground-state density has width sigma, free-electron mass.
orbital = hbar2_m/(2*sigma**2)
applied = 0.1                                           # V/nm, i.e. 1 MV/cm
trap_spring = orbital**2/hbar2_m
orbital_shift = applied/trap_spring
grid = np.linspace(-2.5, 2.5, 2001)
step = grid[1] - grid[0]
energies, waves = eigh_tridiagonal(
    hbar2_m/step**2 + trap_spring*grid**2/2 - applied*grid,
    np.full(grid.size - 1, -hbar2_m/(2*step**2)), select="i", select_range=(0, 1))
mean = np.sum(grid*waves[:, 0]**2)
spread = np.sqrt(np.sum((grid - mean)**2*waves[:, 0]**2))
assert abs((energies[1] - energies[0])/orbital - 1) < 1e-3
assert abs(mean/orbital_shift - 1) < 1e-3 and abs(spread/sigma - 1) < 1e-3
show("Orbital level spacing in trap", orbital, "eV", 3)
show("LO energy over level spacing", e_lo/orbital, "", 2)
show("Applied field", 10*applied, "MV/cm")
show("Orbital shift in that field", orbital_shift, "nm", 2)
depth = 2.0
exponent = 4*np.sqrt(2/hbar2_m)*depth**1.5/(3*applied)
by_path = 2*quad(lambda x: np.sqrt(2*max(depth - applied*x, 0)/hbar2_m),
                 0, depth/applied)[0]
assert abs(by_path/exponent - 1) < 1e-6
show("Assumed level depth below band edge", depth, "eV")
show("Tunnelling exponent in that field", exponent, "", 3)
show("Relaxation share beyond 5 nm", 100*field_energy(5.0, np.inf)/e_relax, "%", 3)

# Mobile electron: second-order energy is -alpha * hbar w_LO.
alpha = coul*delta/np.sqrt(2*e_lo*hbar2_m)
second_order = phonon_sum(lambda q: 1/(e_lo + hbar2_m*q**2/2), np.inf)
assert abs(second_order/(alpha*e_lo) - 1) < 1e-5
show("Mobile-electron alpha (free mass)", alpha, "", 3)
print("PASS")
```

Printed output:

```
Lattice [100] strength from LO vertex: 0.19191
Lattice [100] power of q in |M|: -1.0001
Lattice [123] strength from LO vertex: 0.19192
Lattice [123] power of q in |M|: -0.99999
Lattice eps_inf (zero-field response): 2.624
Lattice eps_s (zero-field response): 5.285
Lattice 1/eps_inf - 1/eps_s: 0.19192
Lattice (w_LO/w_TO)^2 at [123]: 2.0143
Lattice eps_s/eps_inf: 2.0144
Input eps_inf (rough): 2.3
Input eps_s (rough): 5.9
Input TO phonon energy (rough): 20 meV
Input lattice constant (rough): 0.564 nm
Reduced ion mass: 13.95 u
Input charge width sigma: 0.3 nm
1/eps_inf - 1/eps_s: 0.2653
LO phonon energy: 32.03 meV
Born charge: 1.091 e
Normalisation volume: 1000 nm^3
Wavevector 1/sigma: 3.333 1/nm
|M_q| at that wavevector: 2.631 meV
Pair distance: 3 nm
Pair energy, eps_inf only: 208.7 meV
Pair energy from phonons: -127.3 meV
Pair energy, total: 81.35 meV
Pair energy, eps_s formula: 81.35 meV
Relaxation energy, closed form: 0.3592 eV
Relaxation energy, sum over vertex: 0.3592 eV
Relaxation energy, real-space field: 0.3592 eV
Mean phonon number S: 11.21
Phonon occupation at 300 K: 0.408
Zero-point and thermal spread (std) at 300 K: 0.145 eV
Phonon occupation at 400 K: 0.652
Zero-point and thermal spread (std) at 400 K: 0.163 eV
Model lattice along cube axis: static strength at 1/sigma over q->0: 0.754
Zone-sphere radius: 10.97 1/nm
Relaxation share beyond zone sphere: 3.2e-06
Assumed LO fall at zone sphere: 30 %
Change of S from that fall: 1.4 %
Peak relaxed field of the charge: 5.8 MV/cm
Peak relative ion displacement: 0.0047 nm
Same over ion spacing: 1.7 %
Orbital level spacing in trap: 0.423 eV
LO energy over level spacing: 0.076
Applied field: 1 MV/cm
Orbital shift in that field: 0.043 nm
Assumed level depth below band edge: 2 eV
Tunnelling exponent in that field: 193
Relaxation share beyond 5 nm: 10.6 %
Mobile-electron alpha (free mass): 5.47
PASS
```
